# Edge Slip of a Thermally Strained Monolayer Ribbon on an Oxide: a numerical check

```python
"""Edge slip of a monolayer ribbon cooled on an oxide.

Result under test: the slip zone at each long edge has length
    L = K * eps / tau
K   : locked force per width per unit isotropic mismatch strain (N/m)
eps : thermal mismatch strain; tau : interfacial shear strength (Pa)
The independent check is a discretized elastic sheet on frictional springs,
loaded step by step; the position of the slip front is an outcome.
Lengths are in metres internally; x runs inward from a long edge.
"""
import numpy as np
from scipy.linalg import solve_banded

# Inputs: round values. The elastic and thermal ones lie in the rough regime
# of monolayer MoSe2 on fused silica; the shear strength tau, which sets L
# directly, and the slip distance are assumed.
K = 120.0
tau = 0.1e6
poisson = 0.2
expansion_difference = 6.0e-6
cooling = 500.0
ribbon_width = 20e-6
real_slip_distance = 0.1e-9
reheating = 100.0
oxide_modulus = 70e9
eps = expansion_difference * cooling

# Derived formulas
young = K * (1 - poisson)
C = K / (1 + poisson)
locked_force = K * eps
L = locked_force / tau
edge_slip = (1 + poisson) * eps * L / 2

# Independent elastic stiffness: invert the plane-stress compliance matrix
compliance = np.array([[1.0, -poisson], [-poisson, 1.0]]) / young
stiffness = np.linalg.inv(compliance)
assert np.allclose(stiffness @ [eps, eps], locked_force, rtol=1e-12)
assert np.isclose(stiffness[0, 0], C, rtol=1e-12)

h = 5e-9  # node spacing


def load_sheet(strains, strengths, slip_distance, half_width, anchor=None):
    """Follow slip u and spring anchors through a history of mismatch strains.

    Spring traction is k*(u-anchor), limited to +-strength. The middle of
    the ribbon is fixed by symmetry. Returns u, anchor, traction, force.
    """
    n = int(round(half_width / h))
    k = tau / slip_distance
    c = stiffness[0, 0]
    cell = np.full(n, h)
    cell[0] = h / 2
    anchor = np.zeros(n) if anchor is None else anchor.copy()
    for strain, strength in zip(strains, strengths):
        locked = stiffness[0] @ np.array([strain, strain])
        sliding = np.zeros(n, dtype=int)
        for _ in range(3000):
            stuck = sliding == 0
            bands = np.zeros((3, n))
            bands[0, 1:] = -c / h
            bands[2, :-1] = -c / h
            bands[1] = 2 * c / h + cell * k * stuck
            bands[1, 0] -= c / h
            rhs = cell * (k * anchor * stuck - strength * sliding)
            rhs[0] += locked
            u = solve_banded((1, 1), bands, rhs)
            trial = k * (u - anchor)
            over = np.abs(trial) > strength * (1 + 1e-6)
            updated = np.where(over, np.sign(trial), 0).astype(int)
            if np.array_equal(updated, sliding):
                break
            sliding = updated
        else:
            raise RuntimeError("friction iteration did not settle")
        traction = np.clip(trial, -strength, strength)
        anchor = u - traction / k
    force = locked + c * np.diff(np.append(u, 0.0)) / h
    return u, anchor, traction, force


def zone_length(traction, sign=1):
    """Length over which the traction sits at its limit."""
    count = np.count_nonzero(sign * traction > tau * (1 - 1e-5))
    return max(count - 0.5, 0.0) * h


def decay_length(slip_distance):
    return np.sqrt(C * slip_distance / tau)


steps = 60
ramp = np.linspace(1 / steps, 1, steps)
constant = np.full(steps, tau)
half = ribbon_width / 2

# Nearly rigid interface: slip distance of 1 pm
stiff_distance = 1e-12
stiff_decay = decay_length(stiff_distance)
u, anchor, traction, force = load_sheet(
    eps * ramp, constant, stiff_distance, half)
L_stiff = zone_length(traction)
# Front is resolved to about two nodes
assert abs(L_stiff - (L - stiff_decay)) < 2 * h
# The remaining difference from L is the finite spring compliance
assert abs(L_stiff - L) < stiff_decay + 2 * h
x_mid = (np.arange(len(force)) + 0.5) * h
ideal_force = np.minimum(tau * x_mid, locked_force)
# Compliance rounds the corner of the force profile by a part of tau*decay
assert np.max(np.abs(force - ideal_force)) < 0.5 * tau * stiff_decay
assert abs(u[0] - edge_slip) < 0.01e-9
edge_strain = eps + (u[1] - u[0]) / h
# The first cell midpoint is half a cell away from the free edge
assert abs(edge_strain + poisson * eps) < tau * h / C
edge_tension = stiffness[1] @ np.array([edge_strain, eps])
assert abs(edge_tension / (young * eps) - 1) < 0.005

# Compliant interface with a slip distance of atomic size
real_decay = decay_length(real_slip_distance)
result = load_sheet(eps * ramp, constant, real_slip_distance, half)
L_real = zone_length(result[2])
assert abs(L_real - (L - real_decay)) < 2 * h

# Onset of slip
onset = tau * real_decay / K
below = load_sheet([0.95 * onset], [tau], real_slip_distance, half)[2]
above = load_sheet([1.05 * onset], [tau], real_slip_distance, half)[2]
assert zone_length(below) == 0 and zone_length(above) > 0

# Strength that doubles linearly during cooling. It always rises proportionally
# more slowly than the mismatch, so only its final value should matter
rising = tau * (0.5 + 0.5 * ramp)
L_rising = zone_length(
    load_sheet(eps * ramp, rising, stiff_distance, half)[2])
assert abs(L_rising - (L - stiff_decay)) < 2 * h

# Ribbon narrower than two slip zones
narrow_width = 5e-6
narrow_force = load_sheet(
    eps * ramp, constant, stiff_distance, narrow_width / 2)[3][-1]
assert abs(narrow_force / (tau * narrow_width / 2) - 1) < 0.01

# Reheating from the cooled state
strain_drop = expansion_difference * reheating
reverse_length = K * strain_drop / (2 * tau)
warm = load_sheet(eps - strain_drop * np.linspace(0.05, 1, 20),
                  np.full(20, tau), stiff_distance, half, anchor)[2]
reverse_found = zone_length(warm, sign=-1)
assert abs(reverse_found - (reverse_length - stiff_decay)) < 2 * h
# Traction well inside the old zone keeps its original direction
assert warm[int(0.5 * L / h)] > 0.999 * tau

# Conditions of the worked example
assert ribbon_width > 2 * L
um, nm = 1e6, 1e9
print(f"Locked stiffness K: {K:.1f} N/m")
print(f"Poisson ratio: {poisson:.2f}")
print(f"Two-dimensional Young modulus Y: {young:.1f} N/m")
print(f"Transverse stiffness C: {C:.1f} N/m")
print(f"Expansion difference: {expansion_difference:.1e} 1/K")
print(f"Cooling below grip temperature: {cooling:.0f} K")
print(f"Mismatch strain: {100 * eps:.3f} percent")
print(f"Interfacial shear strength: {tau / 1e6:.2f} MPa")
print(f"Ribbon width: {ribbon_width * um:.1f} um")
print(f"Locked force per width: {locked_force:.3f} N/m")
print(f"Slip-zone length L, formula: {L * um:.3f} um")
print(f"Slip-zone length L, formula: {L * nm:.0f} nm")
print(f"Minimum width for a locked core: {2 * L * um:.2f} um")
print(f"Locked core width: {(ribbon_width - 2 * L) * um:.2f} um")
print("Profile: x (um), force (N/m), transverse strain (percent)")
for fraction in (0, 0.25, 0.5, 0.75, 1):
    x = fraction * L
    strain_x = -poisson * eps + (1 + poisson) * eps * fraction
    print(f"  {x * um:.2f}  {tau * x:.3f}  {100 * strain_x:.3f}")
print(f"Edge tension along ribbon: {young * eps:.3f} N/m")
print(f"Edge slip, formula: {edge_slip * nm:.3f} nm")
print(f"Edge slip, simulation: {u[0] * nm:.3f} nm")
print(f"Stiff test slip distance: {stiff_distance * 1e12:.1f} pm")
print(f"Stiff test decay length: {stiff_decay * um:.3f} um")
print(f"Stiff test slip length, simulation: {L_stiff * um:.3f} um")
print(f"Rising-strength slip length, simulation: {L_rising * um:.3f} um")
print(f"Atomic slip distance: {real_slip_distance * nm:.2f} nm")
print(f"Interface decay length: {real_decay * um:.3f} um")
print(f"Compliant slip length, formula: {(L - real_decay) * um:.3f} um")
print(f"Compliant slip length, simulation: {L_real * um:.3f} um")
print(f"Length change by compliance: {-100 * real_decay / L:.1f} percent")
print(f"Mismatch at slip onset: {100 * onset:.4f} percent")
print(f"L if 120 N/m were Y: {L / (1 - poisson) * um:.2f} um")
print(f"L at doubled shear strength: {locked_force / (2 * tau) * um:.2f} um")
print(f"Narrow ribbon width: {narrow_width * um:.1f} um")
print(f"Narrow central force, formula: {tau * narrow_width / 2:.3f} N/m")
print(f"Narrow central force, simulation: {narrow_force:.3f} N/m")
print(f"Reheating in use: {reheating:.0f} K")
print(f"Mismatch lost on reheating: {100 * strain_drop:.3f} percent")
print(f"Reverse zone, rigid formula: {reverse_length * um:.3f} um")
print(f"Reverse zone, stiff simulation: {reverse_found * um:.3f} um")
print(f"Oxide Young modulus, rough: {oxide_modulus / 1e9:.0f} GPa")
print(f"Oxide strain scale tau/modulus: {tau / oxide_modulus:.2e}")
print(f"Oxide strain scale / mismatch: {100 * tau / oxide_modulus / eps:.3f} percent")
print("all tests passed")
```

Printed output:

```
Locked stiffness K: 120.0 N/m
Poisson ratio: 0.20
Two-dimensional Young modulus Y: 96.0 N/m
Transverse stiffness C: 100.0 N/m
Expansion difference: 6.0e-06 1/K
Cooling below grip temperature: 500 K
Mismatch strain: 0.300 percent
Interfacial shear strength: 0.10 MPa
Ribbon width: 20.0 um
Locked force per width: 0.360 N/m
Slip-zone length L, formula: 3.600 um
Slip-zone length L, formula: 3600 nm
Minimum width for a locked core: 7.20 um
Locked core width: 12.80 um
Profile: x (um), force (N/m), transverse strain (percent)
  0.00  0.000  -0.060
  0.90  0.090  0.030
  1.80  0.180  0.120
  2.70  0.270  0.210
  3.60  0.360  0.300
Edge tension along ribbon: 0.288 N/m
Edge slip, formula: 6.480 nm
Edge slip, simulation: 6.480 nm
Stiff test slip distance: 1.0 pm
Stiff test decay length: 0.032 um
Stiff test slip length, simulation: 3.568 um
Rising-strength slip length, simulation: 3.568 um
Atomic slip distance: 0.10 nm
Interface decay length: 0.316 um
Compliant slip length, formula: 3.284 um
Compliant slip length, simulation: 3.282 um
Length change by compliance: -8.8 percent
Mismatch at slip onset: 0.0264 percent
L if 120 N/m were Y: 4.50 um
L at doubled shear strength: 1.80 um
Narrow ribbon width: 5.0 um
Narrow central force, formula: 0.250 N/m
Narrow central force, simulation: 0.250 N/m
Reheating in use: 100 K
Mismatch lost on reheating: 0.060 percent
Reverse zone, rigid formula: 0.360 um
Reverse zone, stiff simulation: 0.328 um
Oxide Young modulus, rough: 70 GPa
Oxide strain scale tau/modulus: 1.43e-06
Oxide strain scale / mismatch: 0.048 percent
all tests passed
```
